# Yukawa Image Potentials on a Cubic Lattice: Strong and Weak Screening: test program

```python
# Result under test: for S = sum over nonzero cubic lattice vectors R of
# exp(-kappa R)/R, with cell side L and x = kappa L,
#   strong screening: L S -> 6 exp(-x)
#   weak screening:   L S = 4 pi/x^2 - alpha + x - b x^2 + O(x^4)
# alpha is the cubic Madelung constant with uniform background (about 2.837),
# b = sum' n^-4 / (4 pi^3). Potentials in a medium are divided by permittivity.
# The example is a partial charge in a periodic cell of salt water.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq
from scipy.special import erfc

# Number of integer vectors with each squared length, built one axis at a time
max_square = 100000


def add_axis(counts):
    result = counts.copy()
    for k in range(1, math.isqrt(max_square) + 1):
        result[k * k:] += 2 * counts[:max_square + 1 - k * k]
    return result


origin = np.zeros(max_square + 1)
origin[0] = 1.0
all_counts = add_axis(add_axis(add_axis(origin)))
shell_count = all_counts[1:]
square = np.arange(1, max_square + 1, dtype=float)
distance = np.sqrt(square)


def direct_sum(x):
    """L S from its definition, summed over shells of images."""
    return float(np.sum(shell_count * np.exp(-x * distance) / distance))


def madelung(eta):
    """Background Madelung constant for L = 1 and splitting parameter eta."""
    terms = (erfc(eta * distance) / distance
             + np.exp(-np.pi**2 * square / eta**2) / (np.pi * square))
    return float(-np.sum(shell_count * terms)
                 + np.pi / eta**2 + 2 * eta / np.sqrt(np.pi))


def reciprocal_remainder(x):
    """4 pi x^2 sum' 1/(G^2(G^2+x^2)), with an integral for the far tail."""
    shift = (x / (2 * np.pi))**2
    total = np.sum(shell_count / (square * (square + shift)))
    total += 4 * np.pi / np.sqrt(max_square + 0.5)
    return float(4 * np.pi * x**2 * total / (2 * np.pi)**4)


alpha = madelung(np.sqrt(np.pi))
inverse_fourth = float(np.sum(shell_count / square**2)
                       + 4 * np.pi / np.sqrt(max_square + 0.5))
b = inverse_fourth / (4 * np.pi**3)


def weak_two(x):
    return 4 * np.pi / x**2 - alpha


def weak_four(x):
    return weak_two(x) + x - b * x**2


def six_neighbours(x):
    return 6 * np.exp(-x)


# Shell counting against an explicit sum over a cube of lattice vectors
axis = np.arange(-20, 21)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
radii = np.sqrt(nx**2 + ny**2 + nz**2).ravel()
radii = radii[radii > 0]
assert abs(np.sum(np.exp(-2 * radii) / radii) - direct_sum(2.0)) < 1e-10

# Madelung constant: independent of splitting, and recovered from Yukawa sums
assert abs(alpha - madelung(1.3)) < 1e-10
assert abs(alpha - madelung(2.4)) < 1e-10
x_small = 0.1
alpha_from_yukawa = (4 * np.pi / x_small**2 + x_small
                     - b * x_small**2 - direct_sum(x_small))
assert abs(alpha_from_yukawa - alpha) < 1e-6

# Exact reciprocal-space identity; tolerance covers the smoothed far tail
for x in (0.2, 0.7, 2.0, 4.0, 8.0):
    identity = weak_two(x) + x - reciprocal_remainder(x)
    assert abs(direct_sum(x) - identity) < 1e-6

# Next corrections in both limits
slope = (direct_sum(x_small) - weak_two(x_small)) / x_small
assert abs(slope - (1 - b * x_small)) < 1e-5
x_large = 20.0
relative_excess = direct_sum(x_large) / six_neighbours(x_large) - 1
second_shell = np.sqrt(2) * np.exp(-(np.sqrt(2) - 1) * x_large)
assert abs(relative_excess / second_shell - 1) < 2e-3

# Space integral that fixes the cell-average potential
space_integral = quad(lambda r: 4 * np.pi * r * np.exp(-0.7 * r),
                      0, np.inf)[0]
assert abs(space_integral - 4 * np.pi / 0.7**2) < 1e-7

two_limit = brentq(lambda x: 1 - weak_two(x) / direct_sum(x) - 0.1, 0.2, 2)
six_limit = brentq(lambda x: 1 - six_neighbours(x) / direct_sum(x) - 0.1,
                   3, 12)
zero_two = np.sqrt(4 * np.pi / alpha)
assert direct_sum(zero_two) > 0

# Example inputs: permittivities and exclusion radius are rough values
side_nm = 6.0
charge = 0.1
temperature = 298.15
permittivity = 78.0
exclusion_nm = 0.35
salt_strong = 0.1
salt_weak = 0.001
coulomb_mv_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e12
thermal_mv = const.k * temperature / const.e * 1e3
bjerrum_nm = coulomb_mv_nm / (permittivity * thermal_mv)


def inverse_debye(salt, eps=permittivity, temp=temperature):
    """Inverse Debye length in 1/nm; salt is in mol/L."""
    density = salt * 1000 * const.N_A
    squared = (2 * density * const.e**2
               / (const.epsilon_0 * eps * const.k * temp))
    return np.sqrt(squared) * 1e-9


def image_potential(salt, eps=permittivity, temp=temperature):
    x = inverse_debye(salt, eps, temp) * side_nm
    return charge * coulomb_mv_nm / (eps * side_nm) * direct_sum(x)


kappa_strong = inverse_debye(salt_strong)
kappa_weak = inverse_debye(salt_weak)
x_strong = kappa_strong * side_nm
x_weak = kappa_weak * side_nm
scale_mv = charge * coulomb_mv_nm / (permittivity * side_nm)
potential_strong = image_potential(salt_strong)
potential_weak = image_potential(salt_weak)
assert abs(weak_four(x_weak) - direct_sum(x_weak)) < 1e-3

# Salt-free sphere: match potential and field for source and receiver
a = exclusion_nm
k = kappa_strong
outer = np.exp(-k * a) / a
outer_slope = -outer * (k + 1 / a)
source = np.linalg.solve([[1, -outer], [0, -outer_slope]],
                         [-1 / a, 1 / a**2])[1]
incoming = np.sinh(k * a) / (k * a)
incoming_slope = np.cosh(k * a) / a - np.sinh(k * a) / (k * a**2)
receiver = np.linalg.solve([[1, -outer], [0, -outer_slope]],
                           [incoming, incoming_slope])[0]
exclusion_factor = np.exp(k * a) / (1 + k * a)
assert abs(source - exclusion_factor) < 1e-10
assert abs(receiver - exclusion_factor) < 1e-10

# Uniform-potential estimate against nonlinear Poisson-Boltzmann in a sphere
sphere_nm = side_nm * (3 / (4 * np.pi))**(1 / 3)
pairs_weak = salt_weak * 1000 * const.N_A * (side_nm * 1e-9)**3
pairs_strong = pairs_weak * salt_strong / salt_weak


def nonlinear_mean(valence):
    """Mean reduced potential e phi/(k T) outside the exclusion radius."""
    r = np.geomspace(a, sphere_nm, 200)
    offset = np.arcsinh(valence / (2 * pairs_weak))
    guess = np.vstack((offset + valence * bjerrum_nm
                       * (1 / r - 1 / sphere_nm),
                       -valence * bjerrum_nm / r**2))

    def equations(radius, y):
        return np.vstack((y[1], kappa_weak**2 * np.sinh(y[0])
                          - 2 * y[1] / radius))

    def boundary(inner, outer_edge):
        return np.array([inner[1] + valence * bjerrum_nm / a**2,
                         outer_edge[1]])

    solution = solve_bvp(equations, boundary, r, guess,
                         tol=1e-6, max_nodes=20000)
    assert solution.success
    fine = np.linspace(a, sphere_nm, 4001)
    weighted = simpson(fine**2 * solution.sol(fine)[0], x=fine)
    return float(3 * weighted / (sphere_nm**3 - a**3))


linear_means = []
donnan_means = []
nonlinear_means = []
for valence in (charge, 1.0):
    linear_means.append(valence / (2 * pairs_weak))
    donnan_means.append(np.arcsinh(linear_means[-1]))
    nonlinear_means.append(nonlinear_mean(valence))
    # The estimate omits potential variation and the small excluded volume
    assert abs(nonlinear_means[-1] / donnan_means[-1] - 1) < 0.03
assert abs(linear_means[0] * thermal_mv
           - scale_mv * 4 * np.pi / x_weak**2) < 1e-8

eps_salty = 76.0
eps_warm = 70.0
temp_warm = 323.15
salty_ratio = image_potential(salt_strong, eps_salty) / potential_strong
warm_ratio = (image_potential(salt_strong, eps_warm, temp_warm)
              / potential_strong)
salty_weak = image_potential(salt_weak, eps_salty) / potential_weak
warm_weak = (image_potential(salt_weak, eps_warm, temp_warm)
             / potential_weak)
debye_ions = (4 * np.pi / 3 / kappa_strong**3
              * 2 * pairs_strong / side_nm**3)
contact_strong = charge * bjerrum_nm / (a * (1 + k * a))

print("Shell counts 1, 2, 3:", *[int(n) for n in shell_count[:3]])
print(f"Madelung constant alpha: {alpha:.6f}")
print(f"Sum of n^-4: {inverse_fourth:.5f}; coefficient b: {b:.5f}")
print("x=kappa L | L S | weak 2 terms | weak 4 terms | six images")
for x in (0.2, 0.5, 1.0, 2.0, 4.0, 6.0, 8.0, 10.0):
    print(f"{x:4.1f} {direct_sum(x):12.6f} {weak_two(x):11.5f} "
          f"{weak_four(x):11.5f} {six_neighbours(x):12.6f}")
print(f"Two weak terms err by 10% at x = {two_limit:.3f}")
print(f"Two weak terms vanish at x = {zero_two:.3f}")
print(f"Six images err by 10% at x = {six_limit:.3f}")
print(f"Cell side: {side_nm:.1f} nm; charge: {charge:.1f} e")
print(f"Temperature: {temperature:.2f} K; permittivity: {permittivity:.0f}")
print(f"e/(4 pi epsilon0): {coulomb_mv_nm:.3f} mV nm")
print(f"Potential scale q/(4 pi eps0 eps L): {scale_mv:.5f} mV")
print(f"Thermal potential kT/e: {thermal_mv:.3f} mV")
print(f"Bjerrum length: {bjerrum_nm:.4f} nm")
for name, salt, kap, x, pot in (
        ("Strong", salt_strong, kappa_strong, x_strong, potential_strong),
        ("Weak", salt_weak, kappa_weak, x_weak, potential_weak)):
    print(f"{name}: salt {salt:.3f} mol/L; Debye length {1/kap:.4f} nm")
    print(f"{name}: x {x:.4f}; L S {direct_sum(x):.6f}")
    print(f"{name}: image potential {pot:.6f} mV")
    print(f"{name}: image energy per cell {charge * pot / 2:.7f} meV")
print(f"Strong, six images: {scale_mv * six_neighbours(x_strong):.6f} mV")
print(f"Strong, six-image error: "
      f"{100*(six_neighbours(x_strong)/direct_sum(x_strong)-1):.2f} %")
print(f"Weak, average term: {scale_mv * 4 * np.pi / x_weak**2:.5f} mV")
print(f"Weak, Madelung term: {-scale_mv * alpha:.5f} mV")
print(f"Weak, +kappa term: {scale_mv * x_weak:.5f} mV")
print(f"Weak, quadratic term: {-scale_mv * b * x_weak**2:.5f} mV")
print(f"Weak, two terms: {scale_mv * weak_two(x_weak):.5f} mV")
print(f"Weak, four terms: {scale_mv * weak_four(x_weak):.5f} mV")
print(f"Salt pairs per cell, strong/weak: "
      f"{pairs_strong:.3f} / {pairs_weak:.4f}")
for i, valence in enumerate((charge, 1.0)):
    print(f"Weak mean, {valence:.1f} e, linear/Donnan/nonlinear: "
          f"{linear_means[i]*thermal_mv:.3f} / "
          f"{donnan_means[i]*thermal_mv:.3f} / "
          f"{nonlinear_means[i]*thermal_mv:.3f} mV")
print(f"Exclusion radius (rough): {a:.2f} nm")
print(f"Strong, contact potential: {contact_strong*thermal_mv:.3f} mV")
print(f"Strong, exclusion factor squared: {exclusion_factor**2:.4f}")
print(f"Permittivity {eps_salty:.0f}: potential ratio strong/weak "
      f"{salty_ratio:.4f} / {salty_weak:.4f}")
print(f"Warm case: {temp_warm:.2f} K, permittivity {eps_warm:.0f}")
print(f"Warm potential ratio strong/weak: {warm_ratio:.4f} / {warm_weak:.4f}")
print(f"Strong, Bjerrum/Debye length: {bjerrum_nm*kappa_strong:.3f}")
print(f"Strong, ions in Debye sphere: {debye_ions:.3f}")
print("all tests passed")
```

Output:

```
Shell counts 1, 2, 3: 6 12 8
Madelung constant alpha: 2.837297
Sum of n^-4: 16.53232; coefficient b: 0.13330
x=kappa L | L S | weak 2 terms | weak 4 terms | six images
 0.2   311.516639   311.32197   311.51664     4.912385
 0.5    47.894967    47.42818    47.89486     3.639184
 1.0    10.597456     9.72907    10.59577     2.207277
 2.0     1.796455     0.30430     1.77110     0.812012
 4.0     0.147175    -2.05190    -0.18467     0.109894
 6.0     0.016805    -2.48823    -1.28696     0.014873
 8.0     0.002121    -2.64095    -3.17203     0.002013
10.0     0.000279    -2.71163    -6.04145     0.000272
Two weak terms err by 10% at x = 1.065
Two weak terms vanish at x = 2.105
Six images err by 10% at x = 6.348
Cell side: 6.0 nm; charge: 0.1 e
Temperature: 298.15 K; permittivity: 78
e/(4 pi epsilon0): 1439.965 mV nm
Potential scale q/(4 pi eps0 eps L): 0.30768 mV
Thermal potential kT/e: 25.693 mV
Bjerrum length: 0.7185 nm
Strong: salt 0.100 mol/L; Debye length 0.9589 nm
Strong: x 6.2571; L S 0.012832
Strong: image potential 0.003948 mV
Strong: image energy per cell 0.0001974 meV
Weak: salt 0.001 mol/L; Debye length 9.5891 nm
Weak: x 0.6257; L S 29.833680
Weak: image potential 9.179368 mV
Weak: image energy per cell 0.4589684 meV
Strong, six images: 0.003539 mV
Strong, six-image error: -10.37 %
Weak, average term: 9.87582 mV
Weak, Madelung term: -0.87299 mV
Weak, +kappa term: 0.19252 mV
Weak, quadratic term: -0.01606 mV
Weak, two terms: 9.00282 mV
Weak, four terms: 9.17929 mV
Salt pairs per cell, strong/weak: 13.008 / 0.1301
Weak mean, 0.1 e, linear/Donnan/nonlinear: 9.876 / 9.648 / 9.654 mV
Weak mean, 1.0 e, linear/Donnan/nonlinear: 98.758 / 52.827 / 52.634 mV
Exclusion radius (rough): 0.35 nm
Strong, contact potential: 3.864 mV
Strong, exclusion factor squared: 1.1137
Permittivity 76: potential ratio strong/weak 0.9422 / 0.9982
Warm case: 323.15 K, permittivity 70
Warm potential ratio strong/weak: 1.0171 / 1.0818
Strong, Bjerrum/Debye length: 0.749
Strong, ions in Debye sphere: 0.445
all tests passed
```
